# Thermal Release of an Electron Trap at Two Resist Temperatures: a program that tests the result

```python
"""
Result under test: mean trap release time tau = exp(E/(k T)) / nu.
E: activation energy (eV), T: temperature (K), nu: attempt frequency (1/s).
With E = 0.8 eV and nu = 1e13/s, tau falls from about 3 s at 300 K
to about 4 ms at 380 K. Neglected effects are sized for a PMMA-like resist.
All material parameters are round, rough typical values.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

K_EV = const.k / const.e
E = 0.8
NU = 1.0e13
T_COLD, T_HOT = 300.0, 380.0


def release_time(temperature, energy=E):
    return math.exp(energy / (K_EV * temperature)) / NU


tau_cold, tau_hot = release_time(T_COLD), release_time(T_HOT)
ratio = tau_cold / tau_hot
assert 2.5 < tau_cold < 3.5
assert 3.5e-3 < tau_hot < 4.5e-3


# Boltzmann factor from thermal sums of multiphonon matrix elements.
def phonon_up_down(temperature, quanta=8):
    x = math.exp(-(E / quanta) / (K_EV * temperature))
    up = sum(x**n * math.perm(n, quanta) for n in range(quanta, 180))
    down = sum(x**n * math.perm(n + quanta, quanta) for n in range(180))
    return up / down


up_down_cold = phonon_up_down(T_COLD)
up_down_hot = phonon_up_down(T_HOT)
for temperature, value in ((T_COLD, up_down_cold), (T_HOT, up_down_hot)):
    assert math.isclose(value, math.exp(-E / (K_EV * temperature)),
                        rel_tol=1e-9)
ratio_formula = math.exp(E * (T_HOT - T_COLD) / (K_EV * T_COLD * T_HOT))
assert math.isclose(up_down_hot / up_down_cold, ratio_formula, rel_tol=1e-9)


# Prefactor from a momentum integral over free states, one spin direction.
def thermal_flux(temperature):
    p_scale = math.sqrt(const.m_e * const.k * temperature)
    integral = quad(lambda u: u**3 * math.exp(-u*u/2), 0, 15)[0]
    return 4 * math.pi * p_scale**4 * integral / (const.m_e * const.h**3)


sigma = NU * const.h**3 / (8 * math.pi * const.m_e * (const.k*T_COLD)**2)
assert math.isclose(sigma * thermal_flux(T_COLD), NU, rel_tol=1e-7)
nu_growth = (T_HOT / T_COLD)**2
assert math.isclose(sigma * thermal_flux(T_HOT), NU*nu_growth, rel_tol=1e-7)

# Survival and mean waiting time from many small time steps.
steps_per_tau = 10000
dt = tau_cold / steps_per_tau
rate_cold = NU * up_down_cold
survival = np.cumprod(np.full(30 * steps_per_tau, 1 - rate_cold * dt))
assert abs(survival[steps_per_tau - 1] - math.exp(-1)) < 1e-4
assert math.isclose(float(survival.sum() * dt), tau_cold, rel_tol=1e-3)

# Local temperature sensitivity and its extension over the whole interval.
slope = -E / (K_EV * T_COLD**2)
slope_numeric = (math.log(release_time(T_COLD + 0.01))
                 - math.log(release_time(T_COLD - 0.01))) / 0.02
assert math.isclose(slope, slope_numeric, rel_tol=1e-5)
linear_ratio = math.exp(-slope * (T_HOT - T_COLD))
assert linear_ratio > 3 * ratio
energy_decade = K_EV * T_COLD * math.log(10)
assert math.isclose(release_time(T_COLD, E + energy_decade) / tau_cold,
                    10, rel_tol=1e-9)

# Release during a finite heating ramp, for traps of equal depth.
# A spread of depths leaves more electrons trapped at the high end.
ramp = 8.0


def accumulated_release(temperature):
    return quad(lambda t: 1 / release_time(t), T_COLD, temperature)[0] / ramp


T_one_e = brentq(lambda t: accumulated_release(t) - 1, 300.1, 379)
T_one_percent = brentq(lambda t: accumulated_release(t) - math.log(100),
                       300.1, 379)
growth = -slope * ramp
ramp_time_formula = math.log(1 + growth * tau_cold) / growth
assert abs(T_COLD + ramp * ramp_time_formula - T_one_e) < 0.5
assert T_one_percent < 340

# Spread and temperature dependence of trap depth.
width = 0.05
spread_factor = math.exp(width**2 / (2 * (K_EV * T_COLD)**2))
spread_numeric = quad(
    lambda z: math.exp(-z*z/2 + width*z/(K_EV*T_COLD))
    / math.sqrt(2*math.pi), -12, 14)[0]
assert math.isclose(spread_factor, spread_numeric, rel_tol=1e-7)
depth_drift = 0.3e-3
depth_loss = depth_drift * (T_HOT - T_COLD)
tau_hot_drift = release_time(T_HOT, E - depth_loss)

# Field lowering: 1 MV/cm equals 0.1 V/nm.
field_mv_cm = 0.1
field = field_mv_cm * 0.1
permittivity = 3.0
coulomb = const.e / (4*math.pi*const.epsilon_0*permittivity) * 1e9
pf_lowering = 2 * math.sqrt(coulomb * field)
barrier_search = minimize_scalar(lambda r: coulomb/r + field*r,
                                 bounds=(0.1, 100), method="bounded",
                                 options={"xatol": 1e-8})
assert math.isclose(pf_lowering, barrier_search.fun, rel_tol=1e-7)
tau_pf_cold = release_time(T_COLD, E - pf_lowering)
tau_pf_hot = release_time(T_HOT, E - pf_lowering)
trap_radius = 1.0
tau_neutral_cold = release_time(T_COLD, E - field * trap_radius)

# Direct tunnelling from the trap level through a triangular barrier.
# Heat-assisted tunnelling is left out; it can matter well below the
# field at which the direct and thermal exponents are equal.
kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
field_exponent = 4 * E**1.5 / (3 * math.sqrt(kinetic) * field)
field_action = 2 * quad(
    lambda x: math.sqrt(max(E - field*x, 0) / kinetic), 0, E/field)[0]
assert math.isclose(field_exponent, field_action, rel_tol=1e-6)
log_field_rate = math.log10(NU) - field_exponent / math.log(10)
cross_field = field_mv_cm * field_exponent / (E / (K_EV * T_COLD))
assert log_field_rate < math.log10(1 / tau_cold) - 10


# Decay of trap-to-trap coupling from diagonalization of two square wells.
def double_well_levels(gap_points, spacing=0.01):
    well_points, margin = 100, 400
    size = 2 * margin + 2 * well_points + gap_points
    potential = np.zeros(size)
    potential[margin:margin + well_points] = -1.0
    second = margin + well_points + gap_points
    potential[second:second + well_points] = -1.0
    hop = kinetic / spacing**2
    return eigh_tridiagonal(potential + 2*hop, np.full(size - 1, -hop),
                            eigvals_only=True, select="i",
                            select_range=(0, 1))


near, far = double_well_levels(150), double_well_levels(200)
decay_numeric = math.log((near[1]-near[0]) / (far[1]-far[0])) / 0.5
decay_formula = math.sqrt(-float(far.mean()) / kinetic)
assert math.isclose(decay_numeric, decay_formula, rel_tol=0.01)
kappa = math.sqrt(E / kinetic)
trap_density_cm3 = 1.0e18
trap_spacing = (trap_density_cm3 * 1e-21)**(-1/3)
log_hop_rate = math.log10(NU) - 2*kappa*trap_spacing/math.log(10)
cross_distance = E / (K_EV * T_COLD) / (2 * kappa)

# Number of releases for an absorbing walk from the film centre.
# Assumed: unbiased steps of one trap spacing. The charging field and a
# different capture length would change the number of releases.
film = 100.0
intervals = round(film / trap_spacing)
walk = np.eye(intervals - 1)
walk -= 0.5 * np.eye(intervals - 1, k=1)
walk -= 0.5 * np.eye(intervals - 1, k=-1)
visits = np.linalg.solve(walk, np.ones(intervals - 1))[intervals//2 - 1]
assert math.isclose(visits, (film / (2*trap_spacing))**2, rel_tol=1e-8)

# Effective density of free states, both spins, for the degeneracy estimate.
p_thermal = math.sqrt(const.m_e * const.k * T_COLD)
state_integral = quad(lambda u: u*u*math.exp(-u*u/2), 0, 15)[0]
state_density = 8*math.pi*(p_thermal/const.h)**3*state_integral*1e-6
density_ratio = trap_density_cm3 / state_density
assert density_ratio < 0.1

print(f"Activation energy: {E:.2f} eV")
print(f"Attempt frequency: {NU:.1e} 1/s")
for temperature, tau in ((T_COLD, tau_cold), (T_HOT, tau_hot)):
    print(f"Temperature: {temperature:.0f} K")
    print(f"  kT: {K_EV*temperature:.5f} eV")
    print(f"  E/kT: {E/(K_EV*temperature):.3f} (no unit)")
    print(f"  Boltzmann factor: {math.exp(-E/(K_EV*temperature)):.3e}")
    print(f"  mean release time: {tau:.4g} s")
print(f"Hot release time: {1000*tau_hot:.2f} ms")
print(f"Shortening factor: {ratio:.1f} (no unit)")
print(f"Log of shortening factor: {math.log(ratio):.3f} (no unit)")
print(f"Slope of ln(tau) at 300 K: {slope:.4f} 1/K")
print(f"Factor from initial slope: {linear_ratio:.0f} (no unit)")
print(f"Energy for tenfold time at 300 K: {energy_decade:.4f} eV")
print(f"Capture cross-section implied: {sigma*1e18:.2f} nm2")
print(f"Growth of nu by T squared: {nu_growth:.3f} (no unit)")
print(f"Hot time with this growth: {1000*tau_hot/nu_growth:.2f} ms")
print(f"Heating ramp: {ramp:.1f} K/s")
print(f"1/e still trapped at: {T_one_e:.1f} K")
print(f"Time to reach 1/e: {(T_one_e-T_COLD)/ramp:.2f} s")
print(f"1 percent still trapped at: {T_one_percent:.1f} K")
print(f"Trap-depth spread: {width:.3f} eV")
print(f"Mean-time factor from spread, 300 K: {spread_factor:.2f}")
print(f"Assumed fall of depth: {1000*depth_drift:.2f} meV/K")
print(f"Hot time with falling depth: {1000*tau_hot_drift:.2f} ms")
print(f"Charging field: {field_mv_cm:.2f} MV/cm")
print(f"Relative permittivity: {permittivity:.1f} (no unit)")
print(f"Maximum Poole-Frenkel lowering: {pf_lowering:.4f} eV")
print(f"Poole-Frenkel time at 300 K: {1000*tau_pf_cold:.2f} ms")
print(f"Poole-Frenkel time at 380 K: {1e6*tau_pf_hot:.1f} us")
print(f"Neutral trap radius: {trap_radius:.1f} nm")
print(f"Maximum neutral-trap lowering: {field*trap_radius:.3f} eV")
print(f"Shortest neutral-trap time at 300 K: {tau_neutral_cold:.2f} s")
print(f"Field tunnelling exponent: {field_exponent:.1f} (no unit)")
print(f"log10(field tunnelling rate in 1/s): {log_field_rate:.1f}")
print(f"Equal-exponent field at 300 K: {cross_field:.2f} MV/cm")
print(f"Trap density: {trap_density_cm3:.1e} 1/cm3")
print(f"Cube root of volume per trap: {trap_spacing:.1f} nm")
print(f"log10(trap tunnelling rate in 1/s): {log_hop_rate:.1f}")
print(f"Equal-exponent distance at 300 K: {cross_distance:.2f} nm")
print(f"Film thickness: {film:.0f} nm")
print(f"Mean releases to leave film: {visits:.1f} (no unit)")
print(f"Film exit time at 300 K: {visits*tau_cold:.1f} s")
print(f"Film exit time at 380 K: {1000*visits*tau_hot:.0f} ms")
print(f"Free-state density at 300 K: {state_density:.2e} 1/cm3")
print(f"Trap density / free-state density: {density_ratio:.3f}")
print("all assertions hold")
```

Output:

```
Activation energy: 0.80 eV
Attempt frequency: 1.0e+13 1/s
Temperature: 300 K
  kT: 0.02585 eV
  E/kT: 30.945 (no unit)
  Boltzmann factor: 3.636e-14
  mean release time: 2.75 s
Temperature: 380 K
  kT: 0.03275 eV
  E/kT: 24.431 (no unit)
  Boltzmann factor: 2.454e-11
  mean release time: 0.004074 s
Hot release time: 4.07 ms
Shortening factor: 675.1 (no unit)
Log of shortening factor: 6.515 (no unit)
Slope of ln(tau) at 300 K: -0.1032 1/K
Factor from initial slope: 3836 (no unit)
Energy for tenfold time at 300 K: 0.0595 eV
Capture cross-section implied: 7.41 nm2
Growth of nu by T squared: 1.604 (no unit)
Hot time with this growth: 2.54 ms
Heating ramp: 8.0 K/s
1/e still trapped at: 311.6 K
Time to reach 1/e: 1.45 s
1 percent still trapped at: 324.6 K
Trap-depth spread: 0.050 eV
Mean-time factor from spread, 300 K: 6.49
Assumed fall of depth: 0.30 meV/K
Hot time with falling depth: 1.96 ms
Charging field: 0.10 MV/cm
Relative permittivity: 3.0 (no unit)
Maximum Poole-Frenkel lowering: 0.1386 eV
Poole-Frenkel time at 300 K: 12.93 ms
Poole-Frenkel time at 380 K: 59.2 us
Neutral trap radius: 1.0 nm
Maximum neutral-trap lowering: 0.010 eV
Shortest neutral-trap time at 300 K: 1.87 s
Field tunnelling exponent: 488.8 (no unit)
log10(field tunnelling rate in 1/s): -199.3
Equal-exponent field at 300 K: 1.58 MV/cm
Trap density: 1.0e+18 1/cm3
Cube root of volume per trap: 10.0 nm
log10(trap tunnelling rate in 1/s): -26.8
Equal-exponent distance at 300 K: 3.38 nm
Film thickness: 100 nm
Mean releases to leave film: 25.0 (no unit)
Film exit time at 300 K: 68.8 s
Film exit time at 380 K: 102 ms
Free-state density at 300 K: 2.51e+19 1/cm3
Trap density / free-state density: 0.040
all assertions hold
```
